# Range of the orthogonalised Hamiltonian in a superlattice miniband

## Model and conventions

Consider an infinite superlattice of identical quantum wells with period $d$. Each well $j$ contributes one real, normalised state $\varphi_j$, and $\varphi_{j+1}$ is $\varphi_j$ shifted by $d$. The envelope Hamiltonian $h$ is real, Hermitian and periodic with period $d$. States in adjacent wells overlap, so the basis is not orthogonal.

The model keeps these matrix elements and sets all others to zero:

$$
\langle\varphi_j|h|\varphi_j\rangle=e,\qquad
\langle\varphi_j|h|\varphi_{j\pm1}\rangle=t,\qquad
\langle\varphi_j|\varphi_j\rangle=1,\qquad
\langle\varphi_j|\varphi_{j\pm1}\rangle=s .
$$

Let $A$ be the matrix with entry 1 between adjacent wells and 0 elsewhere. Then

$$
H=e\,\mathbb 1+tA,\qquad S=\mathbb 1+sA .
$$

The overlap is taken as non-zero with $|s|<1/2$. The spectrum of $A$ is the interval from $-2$ to $2$, so all of the spectrum of $S$ is then positive. Hence $S$ has a bounded inverse and a positive inverse square root $S^{-1/2}$.

Three abbreviations are used throughout:

$$
u=t-se,\qquad q=\sqrt{1-4s^2},\qquad \lambda=\frac{1-q}{2s}.
$$

The combination $u$ does not depend on the zero of energy. Adding a constant $c$ to $h$ changes $e$ to $e+c$ and $t$ to $t+cs$, and the two changes cancel in $t-se$. The element $t$ alone does depend on that zero.

**Orthogonal states.** Symmetric (Löwdin) orthogonalisation defines

$$
|w_j\rangle=\sum_i|\varphi_i\rangle\,(S^{-1/2})_{ij}.
$$

Their overlap matrix is $S^{-1/2}SS^{-1/2}=\mathbb 1$, so they are orthonormal. In this basis the Hamiltonian matrix is

$$
\tilde H=S^{-1/2}HS^{-1/2}.
$$

Its diagonal element is the orthogonal level $\varepsilon_0=\tilde H_{jj}$. Its element at a distance of $n\ge1$ periods is the orthogonal hopping $t_n=\tilde H_{j,j+n}$.

## The result

$$
\boxed{\;t_n=-\frac{u}{s}\,\frac{(-\lambda)^n}{\sqrt{1-4s^2}}\quad(n\ge1),\qquad
\varepsilon_0=e+\frac{u}{s}\left(1-\frac{1}{\sqrt{1-4s^2}}\right)\;}
$$

For $u\neq0$, a Hamiltonian that couples adjacent wells in the overlapping basis therefore couples wells at every distance in the orthogonal basis. The coupling falls by the factor $|\lambda|$ per period.

Both derivations need three facts about $\lambda$. First, $(1-q)(1+q)=4s^2$ gives

$$
\lambda=\frac{2s}{1+q},
$$

and since $2|s|<1$ and $q>0$, it follows that $|\lambda|<1$. Second, the definition of $\lambda$ gives $1-2s\lambda=q$. Third, the quadratic equation $sx^2+x+s=0$ has the roots $(-1\pm q)/(2s)$. One root is $-\lambda$, and because the product of the roots is 1, the other is $-1/\lambda$. Inserting $x=-\lambda$ yields

$$
s(1+\lambda^2)=\lambda .
$$

## Derivation 1: Bloch states and a contour integral

**Step 1: diagonalise.** Represent a coefficient vector $c_j$ by its Fourier series $\hat c(\theta)=\sum_j c_j e^{-i\theta j}$, where $\theta=kd$ is the phase per period. A shift by one well multiplies $\hat c$ by $e^{\pm i\theta}$, so $A$ acts as multiplication by $2\cos\theta$. Then $S$ acts as multiplication by $1+2s\cos\theta$, and $H$ as multiplication by $e+2t\cos\theta$. The two factors $S^{-1/2}$ in $\tilde H$ together divide by $1+2s\cos\theta$. Thus $\tilde H$ acts as multiplication by the miniband energy

$$
E(\theta)=\frac{e+2t\cos\theta}{1+2s\cos\theta}.
$$

Substituting $t=u+se$ separates the well level:

$$
E(\theta)=e+\frac{2u\cos\theta}{1+2s\cos\theta}.
$$

**Step 2: return to the wells.** The matrix elements of $\tilde H$ are the Fourier coefficients of $E(\theta)$. Since $E$ is even in $\theta$, the sign in the exponent does not matter:

$$
\tilde H_{j,j+n}=\frac1{2\pi}\int_{-\pi}^{\pi}E(\theta)\,e^{in\theta}\,d\theta .
$$

**Step 3: go to the unit circle.** Put $z=e^{i\theta}$, so that $2\cos\theta=z+1/z$ and $d\theta=dz/(iz)$. Multiplying the numerator and denominator of the fraction by $z$ gives

$$
E-e=\frac{u(z^2+1)}{sz^2+z+s}.
$$

The constant $e$ contributes $e$ for $n=0$ and nothing for $n\ge1$. The remaining part is

$$
I_n=\frac1{2\pi i}\oint_{|z|=1}\frac{u\,z^{n-1}(z^2+1)}{sz^2+z+s}\,dz .
$$

The denominator vanishes at $-\lambda$, inside the circle, and at $-1/\lambda$, outside it.

**Step 4: hoppings, $n\ge1$.** Here $z^{n-1}$ has no pole, so the residue at $-\lambda$ is the whole integral. The derivative of the denominator there is $1-2s\lambda=q$. Therefore

$$
t_n=I_n=\frac{u(-\lambda)^{n-1}(1+\lambda^2)}{q}.
$$

With $1+\lambda^2=\lambda/s$ this becomes

$$
t_n=\frac{u\,\lambda\,(-\lambda)^{n-1}}{s\,q}=-\frac us\,\frac{(-\lambda)^n}{q}.
$$

**Step 5: level, $n=0$.** The factor $z^{-1}$ now adds a pole at the origin. Its residue is $u/s$. The residue at $-\lambda$ is

$$
\frac{u(1+\lambda^2)}{(-\lambda)\,q}=-\frac{u}{s\,q}.
$$

Adding both to $e$ gives $\varepsilon_0=e+(u/s)(1-1/q)$. This completes the first derivation.

## Derivation 2: matrix algebra and a recursion in real space

This route works with well indices and needs neither the miniband energy nor an integral.

**Step 1: express $H$ through $S$.** Replace $t$ by $u+se$:

$$
H=e(\mathbb 1+sA)+uA=eS+uA .
$$

Since $A=(S-\mathbb 1)/s$,

$$
H=eS+\frac us\,(S-\mathbb 1).
$$

**Step 2: orthogonalise.** The matrix $S^{-1/2}$ commutes with $S$. Multiplying from both sides therefore turns $S$ into $\mathbb 1$, and $\mathbb 1$ into $S^{-1}$:

$$
\tilde H=e\,\mathbb 1+\frac us\left(\mathbb 1-S^{-1}\right).
$$

All hopping between the orthogonal states is thus contained in the inverse overlap matrix.

**Step 3: set up the recursion.** Let $g_n=(S^{-1})_{n0}$ be the column of the inverse that belongs to well 0. The equation $SS^{-1}=\mathbb 1$ reads, row by row,

$$
s\,g_{n-1}+g_n+s\,g_{n+1}=\delta_{n0}.
$$

The inverse is bounded, so this column is square-summable. It is also the unique square-summable solution. The equation is unchanged when $n$ is replaced by $-n$, and uniqueness then gives $g_{-n}=g_n$.

**Step 4: solve away from the source.** For $n\ge1$ the right-hand side is zero, and the trial form $x^n$ leads to $sx^2+x+s=0$. The general solution combines $(-\lambda)^n$ and $(-1/\lambda)^n$. The second grows with $n$ and is excluded by square-summability. Hence

$$
g_n=C(-\lambda)^{|n|}.
$$

**Step 5: fix the amplitude.** The row $n=0$ gives

$$
C-2s\lambda C=1 .
$$

Since $1-2s\lambda=q$, the amplitude is $C=1/q$, and

$$
(S^{-1})_{j,j+n}=\frac{(-\lambda)^{|n|}}{q}.
$$

**Step 6: read off the elements.** For $n\ge1$ the unit matrices in $\tilde H$ contribute nothing, so

$$
t_n=-\frac us\,\frac{(-\lambda)^n}{q}.
$$

On the diagonal, $(S^{-1})_{jj}=1/q$, which gives

$$
\varepsilon_0=e+\frac us\left(1-\frac1q\right).
$$

This completes the second derivation.

## Range, signs and small overlap

The ratio of successive hoppings is $t_{n+1}/t_n=-\lambda$. For $s>0$ the signs alternate, and for $s<0$ all hoppings have the same sign. The magnitude follows $e^{-nd/\xi}$ with the decay length

$$
\xi=\frac{d}{\ln(1/|\lambda|)} .
$$

As $|s|$ approaches $1/2$, $q$ tends to zero and $|\lambda|$ tends to one, so the decay length diverges.

The level shift is tied to the first hopping. Using $1-q=2s\lambda$,

$$
\varepsilon_0-e=-\frac us\,\frac{1-q}{q}=-2s\,\frac{u\lambda}{sq}=-2s\,t_1 .
$$

For small $s$, the expansions $q=1-2s^2+\dots$ and $\lambda=s+s^3+\dots$ give

$$
t_1=u(1+3s^2+\dots),\qquad t_2=-su(1+4s^2+\dots),
$$

$$
\varepsilon_0-e=-2su(1+3s^2+\dots).
$$

To leading order, the first hopping is $u$, the second is $-su$ and the shift is $-2su$. More generally, $t_n$ starts with $u(-s)^{n-1}$. The second-neighbour hopping and the level shift are thus of the same order in $s$. A calculation that retains first order in the overlap must include both.

## Worked example: a model superlattice

Take a model superlattice with the following assumed parameters: period $d$ = 10 nm, well level $e$ = 60 meV above the well bottom, coupling $t$ = −4 meV and overlap $s$ = 0.1. They give $u$ = −10.0 meV and $\lambda$ = 0.101. The orthogonal hopping decays over $\xi$ = 4.36 nm.

| Quantity | Full formula (meV) | Leading order in $s$ (meV) |
|---|---|---|
| $t_1$ | −10.3 | −10.0 |
| $t_2$ | 1.04 | 1.00 |
| $t_3$ | −0.105 | −0.100 |
| $\varepsilon_0-e$ | 2.06 | 2.00 |

The orthogonal level lies at 62.06 meV.

**Miniband edges.** The derivative of the miniband energy is

$$
\frac{dE}{d\theta}=-\frac{2u\sin\theta}{(1+2s\cos\theta)^2}.
$$

For negative $u$ the energy rises from $\theta=0$ to $\theta=\pi$, so these two points are the edges:

$$
E(0)=e+\frac{2u}{1+2s},\qquad E(\pi)=e-\frac{2u}{1-2s}.
$$

The width is their difference, $4|u|/(1-4s^2)$. Here the edges are 43.33 meV and 85.00 meV, and the width is 41.67 meV.

Suppose the overlap is set to zero while $e$ and $t$ keep their values. The width then becomes $4|t|$ = 16.0 meV. This number depends on the chosen zero of energy, because $t$ does. If the zero is placed at the well level, then $e=0$ and $t=u$, and the same neglect gives $4|u|$ = 40.0 meV.

**Truncating the orthogonal model.** A device simulation may retain hoppings up to $n=N$:

$$
E_N(\theta)=\varepsilon_0+2\sum_{n=1}^{N}t_n\cos n\theta .
$$

The neglected tail is bounded by a geometric series:

$$
|E-E_N|\le2\sum_{n>N}|t_n|
=\frac{2|u|\,|\lambda|^{N+1}}{|s|\,q\,(1-|\lambda|)} .
$$

For $s>0$ the factor $\cos n\pi=(-1)^n$ cancels the alternating signs at $\theta=\pi$. All neglected terms then add, and the bound is reached at that edge.

| Hoppings retained | $E_N(0)$ (meV) | $E_N(\pi)$ (meV) | Largest error (meV) |
|---|---|---|---|
| $t_1$ | 41.4 | 82.7 | 2.32 |
| $t_1,t_2$ | 43.5 | 84.8 | 0.234 |
| $t_1,t_2,t_3$ | 43.3 | 85.0 | 0.0236 |

For a tolerance of 0.1 meV across the whole miniband, this model needs hoppings up to the third neighbour.

## What each route assumes

**Shared premises.** Both routes assume one state per well, identical wells in an infinite chain, and nearest-neighbour truncation of both $H$ and $S$. Both require $0<|s|<1/2$. Both refer to the symmetrically orthogonalised states.

**Derivation 1** assumes translation symmetry from the start, since the Fourier series must diagonalise $H$ and $S$ together. It also requires the denominator of $E$ to have no zero on the unit circle, which $|s|<1/2$ ensures. It does not require $H$ to be a linear function of $S$. If second-neighbour elements are added to $H$ or $S$, the coefficients of $E(\theta)$ still give the hoppings, provided $S$ stays positive with a bounded inverse. The poles and residues must then be recalculated.

**Derivation 2** assumes that $H$ and $S$ contain the same neighbour matrix $A$, so that $H$ is a linear combination of $S$ and $\mathbb 1$. Its Step 2 does not use translation symmetry. The relation

$$
\tilde H=e\,\mathbb 1+\frac us(\mathbb 1-S^{-1})
$$

therefore also holds for a finite stack of wells with the same $e$, $t$ and $s$ throughout. The infinite chain enters in Steps 3 to 5, where square-summability selects the decaying root, reflection symmetry makes the two sides equal, and the row $n=0$ fixes the amplitude. In a finite stack, the recursion must instead be solved with the conditions at the two ends.